# Barrier difference and temperature dependence of a thermionic resistance ratio: verification in Python

```python
"""
Result under test: two states of a junction that conduct by thermionic
emission with equal prefactors have R_high/R_low = exp(Delta/(k T)).
A ratio r1 at T1 gives Delta = k T1 ln(r1), and, if Delta is constant,
the ratio at T2 is r1**(T1/T2).
Symbols: phi = barrier above the emitter Fermi level (eV), Delta = barrier
difference (eV), T = temperature (K), V = read voltage (V), R = V/current.
The currents are integrated over electron momentum with Fermi statistics;
the ratio law is not used in that integration.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

q, k, h, hbar = const.e, const.k, const.h, const.hbar
m, eps0 = const.m_e, const.epsilon_0
k_ev = k / q

# Chosen inputs: rough values for a hafnium zirconium oxide capacitor
T1, T2, r1 = 300.0, 400.0, 100.0
phi_low = 0.8             # eV
V_read = 0.1              # V
side_um = 100.0           # electrode edge, micrometres
area = (side_um * 1e-4) ** 2   # cm2
thickness = 10.0          # nm
mass_oxide = 0.2          # electron masses, used for tunnelling only
eps_optical = 4.0         # relative permittivity for the image force
field_switch, field_break = 1.0, 4.0   # MV/cm, rough
fermi_depth = 5.0         # eV, Fermi level above the metal band bottom


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def emitted(phi, T, depth=fermi_depth):
    """One-way current density (A/cm2) from the momentum integral."""
    kt = k * T
    top = (depth + phi) * q
    px, wx = gauss(np.sqrt(2*m*top), np.sqrt(2*m*(top + 40*kt)), 100)
    pt, wt = gauss(0.0, np.sqrt(2*m*40*kt), 100)
    energy = (px[:, None]**2 + pt[None, :]**2) / (2*m)
    f = 1.0 / (np.exp((energy - depth*q) / kt) + 1.0)
    flux = (wx * px / m) @ f @ (wt * 2*np.pi*pt)
    return 2*q / h**3 * flux / 1e4


def resistance(phi, T, V=V_read):
    """Resistance in ohm, with the return current subtracted."""
    return V / ((emitted(phi, T) - emitted(phi + V, T)) * area)


def ratio(delta, T, V=V_read):
    return resistance(phi_low + delta, T, V) / resistance(phi_low, T, V)


def infer_delta(target, T):
    return brentq(lambda d: np.log(ratio(d, T) / target), 0.0, 0.4,
                  xtol=1e-13)


# Current density: momentum integral against the closed form
A_rich = 4*np.pi*m*q*k**2 / h**3 / 1e4
for T in (T1, T2):
    for phi in (phi_low, phi_low + 0.15):
        closed = A_rich * T**2 * np.exp(-phi / (k_ev*T))
        assert abs(emitted(phi, T) / closed - 1) < 1e-8
        net = closed * (1 - np.exp(-V_read / (k_ev*T)))
        assert abs(V_read / (net*area) / resistance(phi, T) - 1) < 1e-8
# The metal band depth must not matter
assert abs(emitted(phi_low, T1, 8.0) / emitted(phi_low, T1) - 1) < 1e-8

# Main inference and prediction
delta = infer_delta(r1, T1)
delta_formula = k_ev * T1 * np.log(r1)
assert abs(delta - delta_formula) < 1e-9
r2 = ratio(delta, T2)
assert abs(r2 / r1**(T1/T2) - 1) < 1e-7
assert abs(ratio(delta, 250.0) / r1**(T1/250.0) - 1) < 1e-7
assert abs(ratio(delta, T2, 0.01) / r2 - 1) < 1e-7
assert round(delta, 3) == 0.119 and round(r2) == 32
phi_high = phi_low + delta
RL1, RH1 = resistance(phi_low, T1), resistance(phi_high, T1)
RL2, RH2 = resistance(phi_low, T2), resistance(phi_high, T2)
assert RH1 / RH2 > RL1 / RL2 > 1

# Unequal prefactors: an extra factor c multiplies the high resistance
c = 2.0
delta_c = infer_delta(r1 / c, T1)
r2_c = c * ratio(delta_c, T2)
assert abs(r2_c / (c * (r1/c)**(T1/T2)) - 1) < 1e-7

# Barrier difference reduced on heating
g = 0.9
r2_g = ratio(g * delta, T2)
assert abs(r2_g / r1**(g*T1/T2) - 1) < 1e-7

# Constant parallel leakage, one tenth of the high-state conductance at T1
share = 0.1


def leaky_ratio(d, T):
    leak = share / resistance(phi_low + d, T1)
    return ((1/resistance(phi_low, T) + leak)
            / (1/resistance(phi_low + d, T) + leak))


delta_leak = brentq(lambda d: np.log(leaky_ratio(d, T1)/r1), 0.05, 0.3,
                    xtol=1e-13)
r2_leak = leaky_ratio(delta_leak, T2)
true_r1 = r1 * (1 + share) - share
assert abs(delta_leak - k_ev*T1*np.log(true_r1)) < 1e-9


# Image-force lowering: formula against a direct search for the maximum
def image_lowering(field):
    """Field in V/m, lowering in eV."""
    return np.sqrt(q * field / (4*np.pi*eps0*eps_optical))


field = V_read / (thickness * 1e-9)
fields = (field, 1.2 * field)
for F in fields:
    found = minimize_scalar(
        lambda x: q/(16*np.pi*eps0*eps_optical*x*1e-9) + F*x*1e-9,
        bounds=(0.2, 10.0), method="bounded", options={"xatol": 1e-9})
    assert abs(found.fun / image_lowering(F) - 1) < 1e-7
image_shift = image_lowering(fields[1]) - image_lowering(fields[0])


# Tunnelling below a flat barrier top, at vanishing bias
def conductance_parts(phi, T, d_nm, n=600):
    """Relative conductance below and above the barrier top (eV)."""
    kt = k_ev * T
    s, w = gauss(0.0, np.sqrt(phi + fermi_depth), n)
    kappa = np.sqrt(2*mass_oxide*m*q) * s / hbar
    f = 1.0 / (np.exp((phi - s**2) / kt) + 1.0)
    below = np.sum(w * 2*s * np.exp(-2*kappa*d_nm*1e-9) * f)
    return below, kt * np.log1p(np.exp(-phi / kt))


def ratio_tunnel(d_nm, T):
    return (sum(conductance_parts(phi_low, T, d_nm))
            / sum(conductance_parts(phi_high, T, d_nm)))


coarse = conductance_parts(phi_high, T1, thickness)[0]
fine = conductance_parts(phi_high, T1, thickness, 1200)[0]
assert abs(coarse / fine - 1) < 1e-6
tunnel = {d: (ratio_tunnel(d, T1), ratio_tunnel(d, T2))
          for d in (5.0, 8.0, thickness)}
assert tunnel[5.0][0] < tunnel[8.0][0] < tunnel[thickness][0]
assert abs(tunnel[thickness][0] / r1 - 1) < 0.03
assert abs(tunnel[thickness][1] / r2 - 1) < 0.03
parts_low = conductance_parts(phi_low, T1, thickness)
parts_high = conductance_parts(phi_high, T1, thickness)

print(f"Temperatures: {T1:.0f} and {T2:.0f} K")
print(f"Resistance ratio at {T1:.0f} K: {r1:.0f}")
print(f"ln of this ratio: {np.log(r1):.5f}")
print(f"kT at {T1:.0f} K: {k_ev*T1:.6f} eV")
print(f"kT at {T2:.0f} K: {k_ev*T2:.6f} eV")
print(f"Barrier difference, momentum integral: {delta:.5f} eV")
print(f"Barrier difference, formula: {delta_formula:.5f} eV")
print(f"Delta/kT at {T2:.0f} K: {delta/(k_ev*T2):.5f}")
print(f"Ratio at {T2:.0f} K, momentum integral: {r2:.3f}")
print(f"Ratio at {T2:.0f} K, formula: {r1**(T1/T2):.3f}")
print(f"Wrong linear scaling at {T2:.0f} K: {r1*T1/T2:.1f}")
print(f"Low, high barrier: {phi_low:.3f}, {phi_high:.3f} eV")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Electrode edge: {side_um:.0f} um; area: {area:.1e} cm2")
print(f"Read voltage: {V_read:.2f} V")
print(f"Richardson constant: {A_rich:.2f} A/(cm2 K2)")
for T, RL, RH in ((T1, RL1, RH1), (T2, RL2, RH2)):
    print(f"R low, high at {T:.0f} K: {RL:.3e}, {RH:.3e} ohm")
    print(f"I low-R, high-R at {T:.0f} K: "
          f"{V_read/RL*1e12:.3g}, {V_read/RH*1e12:.3g} pA")
print(f"Fall of R low on heating: factor {RL1/RL2:.1f}")
print(f"Fall of R high on heating: factor {RH1/RH2:.1f}")
print(f"Prefactor mismatch c: {c:.1f}")
print(f"  inferred barrier difference: {delta_c:.4f} eV")
print(f"  ratio at {T2:.0f} K: {r2_c:.2f}")
print(f"Delta retained at {T2:.0f} K: {100*g:.0f} percent")
print(f"  ratio at {T2:.0f} K: {r2_g:.2f}")
print(f"Leakage / high-state conductance at {T1:.0f} K: {share:.2f}")
print(f"  true barrier difference: {delta_leak:.4f} eV")
print(f"  measured ratio at {T2:.0f} K: {r2_leak:.2f}")
print(f"Optical relative permittivity: {eps_optical:.1f}")
for F in fields:
    print(f"Image lowering at {F/1e8:.2f} MV/cm: "
          f"{image_lowering(F):.4f} eV")
print(f"Difference of image lowerings: {image_shift:.4f} eV")
print(f"Read field / rough switching field: "
      f"{field/1e8/field_switch:.3f}")
print(f"Read field / rough breakdown field: "
      f"{field/1e8/field_break:.3f}")
print(f"Oxide tunnelling mass: {mass_oxide:.2f} electron masses")
for d, (a, b) in tunnel.items():
    print(f"Zero-bias ratio with tunnelling, {d:.0f} nm: "
          f"{a:.2f} at {T1:.0f} K, {b:.2f} at {T2:.0f} K")
print(f"Zero-bias tunnelling share at {thickness:.0f} nm, {T1:.0f} K, low, high: "
      f"{100*parts_low[0]/sum(parts_low):.2f}, "
      f"{100*parts_high[0]/sum(parts_high):.2f} percent")
print(f"Occupation at low barrier top, {T2:.0f} K: "
      f"{1/(np.exp(phi_low/(k_ev*T2))+1):.2e}")
print("verified")
```

Running it gives:

```
Temperatures: 300 and 400 K
Resistance ratio at 300 K: 100
ln of this ratio: 4.60517
kT at 300 K: 0.025852 eV
kT at 400 K: 0.034469 eV
Barrier difference, momentum integral: 0.11905 eV
Barrier difference, formula: 0.11905 eV
Delta/kT at 400 K: 3.45388
Ratio at 400 K, momentum integral: 31.623
Ratio at 400 K, formula: 31.623
Wrong linear scaling at 400 K: 75.0
Low, high barrier: 0.800, 0.919 eV
Film thickness: 10 nm
Electrode edge: 100 um; area: 1.0e-04 cm2
Read voltage: 0.10 V
Richardson constant: 120.17 A/(cm2 K2)
R low, high at 300 K: 2.597e+09, 2.597e+11 ohm
I low-R, high-R at 300 K: 38.5, 0.385 pA
R low, high at 400 K: 6.610e+05, 2.090e+07 ohm
I low-R, high-R at 400 K: 1.51e+05, 4.78e+03 pA
Fall of R low on heating: factor 3929.6
Fall of R high on heating: factor 12426.6
Prefactor mismatch c: 2.0
  inferred barrier difference: 0.1011 eV
  ratio at 400 K: 37.61
Delta retained at 400 K: 90 percent
  ratio at 400 K: 22.39
Leakage / high-state conductance at 300 K: 0.10
  true barrier difference: 0.1215 eV
  measured ratio at 400 K: 33.94
Optical relative permittivity: 4.0
Image lowering at 0.10 MV/cm: 0.0600 eV
Image lowering at 0.12 MV/cm: 0.0657 eV
Difference of image lowerings: 0.0057 eV
Read field / rough switching field: 0.100
Read field / rough breakdown field: 0.025
Oxide tunnelling mass: 0.20 electron masses
Zero-bias ratio with tunnelling, 5 nm: 4.18 at 300 K, 4.39 at 400 K
Zero-bias ratio with tunnelling, 8 nm: 26.76 at 300 K, 31.61 at 400 K
Zero-bias ratio with tunnelling, 10 nm: 99.94 at 300 K, 31.62 at 400 K
Zero-bias tunnelling share at 10 nm, 300 K, low, high: 4.05, 4.11 percent
Occupation at low barrier top, 400 K: 8.33e-11
verified
```
